\section*{The pair and the conventions}

I want the charge-conjugation parity $C$ and the space parity $P$ of an electron--positron pair, and from them the photon states open to ortho-positronium (${}^3S_1$) and para-positronium (${}^1S_0$). I derive them twice for an isolated pair at rest, and then place the pair in a model pore of porous silica.

I set $\hbar=c=1$, take the metric $(+,-,-,-)$ and write $\hat q=\gamma^\mu q_\mu$ and $\bar\psi=\psi^\dagger\gamma^0$. In the Dirac representation, with $\tau=i\sigma_2$,
\begin{equation}
\gamma^0=\begin{pmatrix}1&0\\0&-1\end{pmatrix},\quad
\gamma^i=\begin{pmatrix}0&\sigma_i\\-\sigma_i&0\end{pmatrix},\quad
K=i\gamma^2\gamma^0=\begin{pmatrix}0&-\tau\\-\tau&0\end{pmatrix}.
\end{equation}
The relations $\tau^2=-1$ and $\tau\sigma_i^T\tau^{-1}=-\sigma_i$ give
\begin{equation}\label{eq:K}
K^{-1}=K^T=-K,\qquad K\gamma^{\mu T}K^{-1}=-\gamma^\mu .
\end{equation}
Let $m$ be the electron mass, $E=\sqrt{m^2+\mathbf p^2}$, $X=\boldsymbol\sigma\cdot\mathbf p/(E+m)$ and $N^2=(E+m)/2m$. With the real basis spinors $\chi_s$ for spin up and down along $z$, I choose
\begin{equation}\label{eq:uv}
u_s(\mathbf p)=N\begin{pmatrix}\chi_s\\X\chi_s\end{pmatrix},\qquad
v_s(\mathbf p)=i\gamma^2u_s^*(\mathbf p)=-N\begin{pmatrix}X\tau\chi_s\\\tau\chi_s\end{pmatrix}.
\end{equation}
The spinor $v_s(\mathbf p)$ belongs to a positron of momentum $\mathbf p$ and spin $s$. The map $u\mapsto i\gamma^2u^*$ commutes with rotations, so the same Clebsch--Gordan coefficients serve for both particles.

I describe a pair of total mass $M$, with $0<M<2m$, by the amplitude $f_{ss'}(\mathbf p)$ for an electron $(\mathbf p,s)$ and a positron $(-\mathbf p,s')$, and read $f$ as a $2\times2$ matrix. For orbital angular momentum $L$ and total spin $S$ it is a sum of products of spherical harmonics of degree $L$ with spin matrices that are antisymmetric for $S=0$ and symmetric for $S=1$. For each total angular momentum $J$, therefore,
\begin{equation}\label{eq:f}
f(-\mathbf p)=(-1)^Lf(\mathbf p),\qquad f(\mathbf p)^T=(-1)^{S+1}f(\mathbf p).
\end{equation}
A single real photon has $k^2=0$ and cannot carry the four-momentum $(M,\mathbf 0)$. Annihilation thus needs $n\ge2$ photons, and for $n=2$ they leave back to back with energy $M/2$ each.

\section*{Route 1: symmetry operators on Fock space}

I expand the Dirac field in anticommuting electron and positron operators $b$ and $d$,
\begin{equation}
\psi(x)=\sum_s\int\frac{d^3p}{(2\pi)^{3/2}}\sqrt{\frac mE}
\left[b_s(\mathbf p)u_s(\mathbf p)e^{-ip\cdot x}+d_s^\dagger(\mathbf p)v_s(\mathbf p)e^{ip\cdot x}\right],
\end{equation}
and build the pair on a vacuum that is invariant under $P$ and $C$:
\begin{equation}\label{eq:state}
|f\rangle=\sum_{ss'}\int d^3p\,f_{ss'}(\mathbf p)\,b_s^\dagger(\mathbf p)\,d_{s'}^\dagger(-\mathbf p)|0\rangle .
\end{equation}

\subsection*{Parity}

The free Dirac theory is invariant under the unitary operation $P\psi(t,\mathbf x)P^{-1}=\eta\gamma^0\psi(t,-\mathbf x)$, where $\eta$ is a phase. From \eqref{eq:uv} I read off
\begin{equation}
\gamma^0u_s(\mathbf p)=u_s(-\mathbf p),\qquad\gamma^0v_s(\mathbf p)=-v_s(-\mathbf p).
\end{equation}
I insert these in the expansion, rename $\mathbf p\to-\mathbf p$ and compare coefficients. After taking the adjoint of the relation for $b$, I have
\begin{equation}
Pb_s^\dagger(\mathbf p)P^{-1}=\eta^*b_s^\dagger(-\mathbf p),\qquad
Pd_s^\dagger(\mathbf p)P^{-1}=-\eta\,d_s^\dagger(-\mathbf p).
\end{equation}
In \eqref{eq:state} the two factors multiply to $-|\eta|^2=-1$. One more renaming of the integration variable gives
\begin{equation}\label{eq:Pf}
P:\quad f(\mathbf p)\mapsto-f(-\mathbf p)=(-1)^{L+1}f(\mathbf p).
\end{equation}

\subsection*{Charge conjugation}

The free theory is also invariant under the unitary operation $C\psi C^{-1}=\xi K\bar\psi^T=\xi\,i\gamma^2\psi^{\dagger T}$, with another phase $\xi$. The matrix $i\gamma^2$ is real and squares to one, so $i\gamma^2v_s^*=u_s$. The operation exchanges the two halves of the expansion:
\begin{equation}
Cb_s^\dagger(\mathbf p)C^{-1}=\xi^*d_s^\dagger(\mathbf p),\qquad
Cd_s^\dagger(\mathbf p)C^{-1}=\xi\,b_s^\dagger(\mathbf p).
\end{equation}
The phases cancel again. The operators come out in the opposite order, and restoring the order costs a sign:
\begin{equation}\label{eq:swap}
C\,b_s^\dagger(\mathbf p)d_{s'}^\dagger(-\mathbf p)\,C^{-1}
=d_s^\dagger(\mathbf p)b_{s'}^\dagger(-\mathbf p)
=-b_{s'}^\dagger(-\mathbf p)d_s^\dagger(\mathbf p).
\end{equation}
Renaming $s\leftrightarrow s'$ and $\mathbf p\to-\mathbf p$, and using \eqref{eq:f}, I obtain
\begin{equation}\label{eq:Cf}
C:\quad f(\mathbf p)\mapsto-f(-\mathbf p)^T=-(-1)^L(-1)^{S+1}f(\mathbf p).
\end{equation}
The product of \eqref{eq:Pf} and \eqref{eq:Cf} is $f\mapsto f^T$, the exchange of the two spins. The eigenvalues are
\begin{equation}\label{eq:result}
P=(-1)^{L+1},\qquad C=(-1)^{L+S},\qquad CP=(-1)^{S+1}.
\end{equation}
Thus ${}^1S_0$ has $J^{PC}=0^{-+}$ and ${}^3S_1$ has $J^{PC}=1^{--}$.

\subsection*{Photon number}

The interaction is proportional to $j^\mu A_\mu$, with the normal-ordered current $j^\mu={:}\bar\psi\gamma^\mu\psi{:}$. Since $C\bar\psi C^{-1}=-\xi^*\psi^TK^{-1}$, equation \eqref{eq:K} gives
\begin{equation}
Cj^\mu C^{-1}=-{:}\psi^TK^{-1}\gamma^\mu K\bar\psi^T{:}
={:}\psi^T\gamma^{\mu T}\bar\psi^T{:}=-j^\mu ,
\end{equation}
where the last step anticommutes the fields. With $CA_\mu C^{-1}=-A_\mu$, both the interaction and the quadratic Maxwell term are invariant. Each photon creation operator then changes sign, and a state of $n$ photons has $C=(-1)^n$ whatever its momenta and polarisations. Conservation of $C$ requires
\begin{equation}\label{eq:rule}
(-1)^n=(-1)^{L+S}.
\end{equation}
Together with $n\ge2$, this leaves $n=2,4,\dots$ for ${}^1S_0$ and $n=3,5,\dots$ for ${}^3S_1$.

\subsection*{Polarisations}

Let $a_i^\dagger(\mathbf k)$ be the Cartesian components of the transverse photon creation operator. The current $\mathbf j$ is a polar vector, so the interaction conserves parity with $P\mathbf A(t,\mathbf x)P^{-1}=-\mathbf A(t,-\mathbf x)$, that is, $Pa_i^\dagger(\mathbf k)P^{-1}=-a_i^\dagger(-\mathbf k)$. I write the two-photon state as
\begin{equation}
|T\rangle=\int d\Omega_\nu\,T_{ij}(\boldsymbol\nu)\,a_i^\dagger(\mathbf k)\,a_j^\dagger(-\mathbf k)|0\rangle,
\qquad\mathbf k=\tfrac12M\boldsymbol\nu,
\end{equation}
with $\boldsymbol\nu$ a unit vector and $T$ transverse in both indices. For $J=0$ the state is rotationally invariant. Rotations about $\boldsymbol\nu$ leave two transverse tensors unchanged, the identity and the antisymmetric one, and the remaining rotations make their coefficients independent of $\boldsymbol\nu$:
\begin{equation}
T_{ij}=t_+(\delta_{ij}-\nu_i\nu_j)+t_-\,\epsilon_{ijl}\nu_l .
\end{equation}
Both terms obey the Bose condition $T_{ij}(\boldsymbol\nu)=T_{ji}(-\boldsymbol\nu)$. Parity sends $T(\boldsymbol\nu)$ to $T(-\boldsymbol\nu)$, so the first term is even and the second odd. The state ${}^1S_0$ has $P=-1$, which forces $t_+=0$. The amplitude for real unit polarisation vectors $\mathbf e_1$ and $\mathbf e_2$ is then
\begin{equation}\label{eq:cross}
e_{1i}T_{ij}e_{2j}=t_-\,\boldsymbol\nu\cdot(\mathbf e_1\times\mathbf e_2)=t_-\sin\varphi ,
\end{equation}
where $\varphi$ is the angle from $\mathbf e_1$ to $\mathbf e_2$ about $\boldsymbol\nu$. For $\boldsymbol\nu$ along $z$ the normalised polarisation state is $(|xy\rangle-|yx\rangle)/\sqrt2$. Both photons pass ideal linear analysers with probability $\frac12\sin^2\varphi$, which vanishes for parallel analysers and is largest for crossed ones.

\section*{Route 2: traces of Dirac matrices}

I now start again from \eqref{eq:K}, \eqref{eq:uv} and \eqref{eq:f} and work with the lowest-order annihilation amplitude, without symmetry operators on states. The photons have momenta $k_j=(\omega_j,\mathbf k_j)$ and real transverse polarisations $e_j=(0,\mathbf e_j)$. The electron enters the diagram with $p_-=(M/2,\mathbf p)$ and the positron with $p_+=(M/2,-\mathbf p)$. The Feynman rules give a sum over the orders of emission along one fermion line,
\begin{equation}\label{eq:chain}
\Gamma_n(\mathbf p)=\sum_{\text{orders}}\hat e_nD(q_{n-1})\hat e_{n-1}\cdots D(q_1)\hat e_1,
\qquad D(q)=\frac{\hat q+m}{q^2-m^2},
\end{equation}
with $q_j=p_--k_1-\dots-k_j$. No denominator vanishes, because $|q_j^0|\le M/2<m$. I sandwich $\Gamma_n$ between $\bar v$ and $u$ and average with $f$. Up to a constant factor the amplitude is
\begin{equation}\label{eq:amp}
\mathcal M_n=\int d^3p\,\frac mE\operatorname{tr}[\Gamma_n(\mathbf p)\Psi(\mathbf p)],\qquad
\Psi(\mathbf p)=\sum_{ss'}f_{ss'}(\mathbf p)\,u_s(\mathbf p)\bar v_{s'}(-\mathbf p).
\end{equation}

\subsection*{The pair as a matrix}

From \eqref{eq:uv}, $\bar v_{s'}(-\mathbf p)=-N\chi_{s'}^T(\tau X,\ \tau)$. With $G=-f\tau$ I find
\begin{equation}\label{eq:Psi}
\Psi(\mathbf p)=N^2\begin{pmatrix}GX&G\\XGX&XG\end{pmatrix}.
\end{equation}
For the singlet $f$ is proportional to $\tau$, so $G$ is proportional to the unit matrix. For the triplet $f$ is symmetric, so $G$ is traceless and is a combination of Pauli matrices. I define two maps of this matrix function,
\begin{equation}\label{eq:maps}
\Psi^P(\mathbf p)=\gamma^0\Psi(-\mathbf p)\gamma^0,\qquad
\Psi^C(\mathbf p)=K\Psi(-\mathbf p)^TK^{-1}.
\end{equation}
In the first map, $X\to-X$ reverses the diagonal blocks of \eqref{eq:Psi} and the matrices $\gamma^0$ reverse the off-diagonal blocks. The function $G$ supplies $(-1)^L$, and hence
\begin{equation}\label{eq:PsiP}
\Psi^P=(-1)^{L+1}\Psi .
\end{equation}
For the second map I write $\widetilde Y=\tau Y^T\tau^{-1}$ for any $2\times2$ block. Block multiplication gives
\begin{equation}
K\begin{pmatrix}Y_{11}&Y_{12}\\Y_{21}&Y_{22}\end{pmatrix}^{T}K^{-1}
=\begin{pmatrix}\widetilde Y_{22}&\widetilde Y_{12}\\\widetilde Y_{21}&\widetilde Y_{11}\end{pmatrix}.
\end{equation}
The tilde reverses the order of products, keeps the unit matrix and changes the sign of each $\sigma_i$. Therefore $\widetilde G=(-1)^SG$ and $\widetilde X(-\mathbf p)=X(\mathbf p)$. The exchange of the diagonal blocks compensates the reversal of their factors, and all four blocks acquire the same sign:
\begin{equation}\label{eq:PsiC}
\Psi^C=(-1)^{L+S}\Psi .
\end{equation}

\subsection*{What the two maps do to the amplitude}

Conjugation with $\gamma^0$ reverses the spatial part of every vector in \eqref{eq:chain}. I insert $(\gamma^0)^2=1$ in the trace and rename $\mathbf p\to-\mathbf p$:
\begin{equation}\label{eq:MP}
\mathcal M_n[\Psi;\mathbf k_j,\mathbf e_j]=\mathcal M_n[\Psi^P;-\mathbf k_j,-\mathbf e_j].
\end{equation}
The photon configuration on the right is the spatial inverse of the one on the left. This identifies $\Psi^P$ as the inverted pair, and \eqref{eq:PsiP} as its parity.

The operation $K(\cdots)^TK^{-1}$ reverses the order of a chain. By \eqref{eq:K} it turns each $\hat e_j$ into $-\hat e_j$ and each $D(q_j)$ into $D(-q_j)$. Momentum conservation gives
\begin{equation}
-q_j=p_+-k_n-\dots-k_{j+1},
\end{equation}
so the reversed chain is that of an electron which enters with $p_+$ and emits the photons in the opposite order. The sum contains every order, and exchanging $p_-$ with $p_+$ means $\mathbf p\to-\mathbf p$. It follows that
\begin{equation}
K\,\Gamma_n(\mathbf p)^TK^{-1}=(-1)^n\,\Gamma_n(-\mathbf p).
\end{equation}
A trace is unchanged by transposition and by conjugation with $K$, and the amplitude is linear in each polarisation. Hence
\begin{equation}\label{eq:MC}
\mathcal M_n[\Psi;\mathbf k_j,\mathbf e_j]
=(-1)^n\mathcal M_n[\Psi^C;\mathbf k_j,\mathbf e_j]
=\mathcal M_n[\Psi^C;\mathbf k_j,-\mathbf e_j].
\end{equation}
The last form has the sign of the electromagnetic field reversed, which is what I mean by charge conjugation of the photons; it supplies the factor $(-1)^n$. This identifies $\Psi^C$ as the conjugate pair, and \eqref{eq:PsiC} as its $C$. Multiplying the two signs gives $CP=(-1)^{S+1}$, so I have recovered \eqref{eq:result}. Inserting \eqref{eq:PsiC} in \eqref{eq:MC} gives $\mathcal M_n=(-1)^{n+L+S}\mathcal M_n$, and the amplitude vanishes unless \eqref{eq:rule} holds.

\subsection*{Two photons at threshold}

For the $S$ states I take the limit of weak binding, $\mathbf p\to0$ and $M\to2m$, in which each of two photons carries 511 keV. The integral in \eqref{eq:amp} becomes a factor proportional to the wave function at contact, which I assume to be nonzero. What remains is
\begin{equation}
\Psi_0=\begin{pmatrix}0&G\\0&0\end{pmatrix},\qquad
G=\frac1{\sqrt2}\ \ ({}^1S_0),\qquad
G=\frac{\boldsymbol\sigma\cdot\mathbf a}{\sqrt2}\ \ ({}^3S_1),
\end{equation}
with a unit spin polarisation vector $\mathbf a$. The trace picks out the lower left block of $\Gamma_n$.

With $\mathbf k_1=-\mathbf k_2=m\boldsymbol\nu$, the intermediate momenta in the two orders are $(0,\mp m\boldsymbol\nu)$ and both denominators equal $-2m^2$. The mass terms of the numerators contribute to the diagonal blocks and drop out. Writing $\sigma_{\mathbf b}=\boldsymbol\sigma\cdot\mathbf b$, I find
\begin{equation}
(\Gamma_2)_{21}=-\frac1{2m}\left(\sigma_{\mathbf e_2}\sigma_{\boldsymbol\nu}\sigma_{\mathbf e_1}-\sigma_{\mathbf e_1}\sigma_{\boldsymbol\nu}\sigma_{\mathbf e_2}\right)
=-\frac im\,\boldsymbol\nu\cdot(\mathbf e_1\times\mathbf e_2).
\end{equation}
In the second step the terms linear in $\boldsymbol\sigma$ cancel, since they are symmetric in the two outer vectors. Thus
\begin{equation}\label{eq:two}
\operatorname{tr}[\Gamma_2\Psi_0]=-\frac im\sin\varphi\,\operatorname{tr}G .
\end{equation}
This is zero for the triplet. For the singlet it equals $-i\sqrt2\sin\varphi/m$, which is the crossed-polarisation law \eqref{eq:cross} with a nonzero coefficient.

\subsection*{Three photons at threshold}

One configuration with a nonzero amplitude suffices to show that the triplet decays to three photons. The three momenta sum to zero and so lie in a plane; I take all three polarisations equal to its unit normal $\mathbf e$. Put $p_0=(m,\mathbf 0)$, and let photon $j$ be emitted first and photon $l$ last. The intermediate momenta are $p_0-k_j$ and $k_l-p_0$, with denominators $-2m\omega_j$ and $-2m\omega_l$.

Since $\gamma^0\Psi_0=\Psi_0=-\Psi_0\gamma^0$, both $(\hat p_0+m)\hat e\Psi_0$ and $\Psi_0\hat e(m-\hat p_0)$ vanish. Moreover, $\hat e$ anticommutes with each $\hat k_j$, and $\hat e^2=-1$. Inside the trace a chain therefore reduces to
\begin{equation}
-\frac{\hat e\,\hat k_l\,\hat e\,\hat k_j\,\hat e}{4m^2\omega_j\omega_l}
=-\frac{\hat k_l\hat k_j\,\hat e}{4m^2\omega_j\omega_l}.
\end{equation}
I combine each order with its reverse, using $\{\hat k_j,\hat k_l\}=2\omega_j\omega_l(1-\cos\theta_{jl})$, where $\theta_{jl}$ is the angle between the two momenta. The lower left block of $\hat e$ is $\sigma_{\mathbf e}$, so
\begin{equation}\label{eq:three}
\operatorname{tr}[\Gamma_3\Psi_0]=-\frac{\operatorname{tr}(\sigma_{\mathbf e}G)}{2m^2}\sum_{j<l}(1-\cos\theta_{jl}).
\end{equation}
The sum is positive because the momenta cannot all point the same way. The trace on the right is zero for the singlet and $\sqrt2\,\mathbf e\cdot\mathbf a$ for the triplet. At lowest order in the charge, ${}^1S_0$ thus decays to two photons and ${}^3S_1$ to three.

\section*{What each route assumes}

Both routes assume an isolated pair at rest, Dirac particles minimally coupled to the electromagnetic field, conservation of four-momentum, and an amplitude $f$ with the symmetries \eqref{eq:f}.

Route 1 assumes unitary operators $C$ and $P$ that leave the vacuum invariant and commute with the Hamiltonian. It uses Fermi statistics explicitly, in \eqref{eq:swap} and in the transformation of the current, and it uses rotational invariance for the polarisations. It needs no value for $\eta$ or $\xi$, no expansion in the charge and no limit of small velocity. To apply it to an interacting level, I assume that the level is an eigenstate of $C$ and $P$ with nonzero overlap with $|f\rangle$. Eigenstates with different eigenvalues are orthogonal, so the level then shares the values \eqref{eq:result}. The route yields prohibitions and the form \eqref{eq:cross}, and leaves the size of the allowed amplitudes undetermined.

Route 2 assumes the lowest-order Feynman rules and the factorisation \eqref{eq:amp} into a pair wave function and an annihilation kernel. No anticommutator of field operators appears in it. The positron enters through the spinor $\bar v$, and Bose statistics enters through the sum over orders of emission with equal signs. The overall signs of the maps \eqref{eq:maps} are fixed by \eqref{eq:MP} and \eqref{eq:MC}, with the convention that the vector potential is a polar vector and is odd under $C$. These two identities hold for any $L$ and for relativistic $\mathbf p$. The closed forms \eqref{eq:two} and \eqref{eq:three} need in addition the threshold limit and a nonzero contact amplitude, and they establish that the two decays do occur.

\subsection*{The premise of isolation in a model pore}

The rule \eqref{eq:rule} constrains the pair that annihilates, and in a pore the positron can also annihilate with an electron of the wall. I model a pore of porous silica as an empty sphere of assumed radius $R=$ 2 nm, surrounded by a shell of wall electrons of assumed thickness $\Delta=$ 0.2 nm and closed by an infinite barrier at $R_0=R+\Delta$. I treat ortho-positronium as a point particle with an unperturbed ${}^3S_1$ internal state and an assumed three-photon rate $\lambda_3=$ 0.007 ns$^{-1}$. Its centre of mass occupies the ground state, proportional to $\sin(\pi r/R_0)/r$, so the probability of finding it in the shell is
\begin{equation}
w=\frac2{R_0}\int_R^{R_0}\sin^2\frac{\pi r}{R_0}\,dr
=\frac\Delta{R_0}+\frac1{2\pi}\sin\frac{2\pi R}{R_0}.
\end{equation}
I take the wall electrons to be unpolarised and uncorrelated with the positron, and treat each contact as a separate pair with $L=0$. The singlet projector of that pair is $(1-\boldsymbol\sigma_-\cdot\boldsymbol\sigma_+)/4$. Its expectation value is $1/4$ for any positron spin state, because $\langle\boldsymbol\sigma_-\rangle=0$. I assume an annihilation rate in the shell of $\lambda_s=$ 8 ns$^{-1}$ for pure singlet contacts, and set the rate for triplet contacts to zero. The two-photon rate is then $\lambda_2=w\lambda_s/4$.

In this model $w$ is 0.486 per cent, the lifetime $1/(\lambda_2+\lambda_3)$ is 59.8 ns, and the two-photon share $\lambda_2/(\lambda_2+\lambda_3)$ is 58.2 per cent. Each of these two-photon events comes from a singlet pair with $C=+1$ formed with a wall electron, while the original ${}^3S_1$ pair, with $C=-1$, gives three photons.